# Fourth-power heat flux across an interface and its linearisation

A hot aluminium film lies on a cold silicon chip. Heat crosses the interface as phonons. Solid 1 is the aluminium and solid 2 the silicon. Each has three acoustic branches $j$ with isotropic speeds $v_{ij}$ and $\omega=v_{ij}k$, where $i$ labels the solid. Phonons arriving at the interface from solid $i$ have the Bose occupation

$$n_i(\omega)=\frac{1}{e^{\hbar\omega/k_BT_i}-1}.$$

Thus $T_1$ and $T_2$ are the temperatures of the arriving phonons. Flux from 1 to 2 is positive. SI units are used.

## Part (a): flux arriving in one branch

**Question.** Find the energy flux that one branch of speed $v$ and temperature $T_i$ brings to the interface. Assume that the temperature is low enough for the frequency integral to be extended to infinity.

**Answer.** There are $d^3k/(2\pi)^3$ states per unit volume. A phonon carries energy $\hbar vk$ and approaches the interface with normal velocity $v\cos\theta$. Only the hemisphere $0\le\theta\le\pi/2$ moves towards the interface, so

$$q_{\rm in}=\int_{\rm hemisphere}\frac{d^3k}{(2\pi)^3}\,v\cos\theta\,\hbar vk\,n_i .$$

With $d^3k=k^2dk\,\sin\theta\,d\theta\,d\phi$, the angular part is

$$2\pi\int_0^{\pi/2}\cos\theta\sin\theta\,d\theta=\pi .$$

Dividing $\pi$ by $(2\pi)^3$ leaves $1/(8\pi^2)$. Setting $k=\omega/v$ turns $v^2k^3dk$ into $\omega^3d\omega/v^2$, hence

$$q_{\rm in}=\frac{\hbar}{8\pi^2v^2}\int_0^\infty\omega^3n_i(\omega)\,d\omega .$$

Now put $x=\hbar\omega/k_BT_i$. The integral becomes $(k_BT_i/\hbar)^4$ times

$$\int_0^\infty\frac{x^3dx}{e^x-1}=\sum_{m=1}^\infty\int_0^\infty x^3e^{-mx}dx=\sum_{m=1}^\infty\frac{6}{m^4}=6\,\frac{\pi^4}{90}=\frac{\pi^4}{15}.$$

Therefore

$$q_{\rm in}=\frac{P\,T_i^4}{v^2},\qquad P=\frac{\pi^2k_B^4}{120\hbar^3}.$$

Three powers of $T_i$ come from the number of thermally occupied states in three dimensions, and one from the energy of each phonon.

## Part (b): net flux through a diffuse interface

**Question.** At a diffuse interface, scattering conserves frequency but erases all memory of the phonon's original side, branch and direction. Find the net flux.

**Answer.** Since memory is lost, all outgoing states of a given frequency, on both sides, share one occupation $f(\omega)$. Define

$$S_i=\sum_{j=1}^{3}\frac{1}{v_{ij}^2}.$$

By part (a), the energy arriving from side $i$ in the interval $d\omega$ is $\hbar\omega^3S_in_i\,d\omega/(8\pi^2)$. The outgoing energy has the same form with $f$ in place of $n_i$. The interface stores no energy, so

$$S_1n_1+S_2n_2=(S_1+S_2)f,\qquad f=\frac{S_1n_1+S_2n_2}{S_1+S_2}.$$

The net flux leaving side 1 is its arriving flux minus its outgoing flux, which is proportional to

$$S_1(n_1-f)=S_1\,\frac{(S_1+S_2)n_1-S_1n_1-S_2n_2}{S_1+S_2}=\frac{S_1S_2}{S_1+S_2}(n_1-n_2).$$

Integration over frequency, as in part (a), gives

$$q=A(T_1^4-T_2^4),\qquad A=P\,\frac{S_1S_2}{S_1+S_2}.$$

Equal temperatures give zero flux, as they must. A different interface changes $A$ but keeps the fourth-power law, provided that its transmission does not depend on frequency or temperature.

## Part (c): linearisation at the mean temperature

**Question.** Let $T=(T_1+T_2)/2$ and $\Delta T=T_1-T_2\neq0$. Linearise the flux about $T_1=T_2=T$. Show that the true flux is the linearised flux multiplied by $1+(\Delta T)^2/(4T^2)$, and explain why the linear law errs on the low side.

**Answer.** The derivatives at the common temperature $T$ are $\partial q/\partial T_1=4AT^3$ and $\partial q/\partial T_2=-4AT^3$. The two sides are displaced from $T$ by $+\Delta T/2$ and $-\Delta T/2$. The linear flux is therefore

$$q_{\rm lin}=4AT^3\frac{\Delta T}{2}+(-4AT^3)\left(-\frac{\Delta T}{2}\right)=4AT^3\Delta T .$$

For the true flux, factorise twice:

$$T_1^4-T_2^4=(T_1^2-T_2^2)(T_1^2+T_2^2)=(T_1-T_2)(T_1+T_2)(T_1^2+T_2^2).$$

The first factor is $\Delta T$ and the second is $2T$. In the third, the cross terms cancel:

$$\left(T+\frac{\Delta T}{2}\right)^2+\left(T-\frac{\Delta T}{2}\right)^2=2T^2+\frac{(\Delta T)^2}{2}.$$

Hence

$$q=A\,\Delta T\,(2T)\left[2T^2+\frac{(\Delta T)^2}{2}\right]=4AT^3\Delta T\left[1+\frac{(\Delta T)^2}{4T^2}\right],$$

and division by $q_{\rm lin}$ gives

$$\boxed{\frac{q}{q_{\rm lin}}=1+\frac{(\Delta T)^2}{4T^2}}$$

No term has been dropped, so for the fourth-power law this is an identity and not a small-difference approximation.

The sign of the error follows from writing the flux as an accumulated conductance:

$$q=\int_{T_2}^{T_1}4A\tau^3\,d\tau .$$

The linear law replaces the integrand by its value at the midpoint. Put $\tau=T+y$ and expand $(T+y)^3=T^3+3T^2y+3Ty^2+y^3$. Over the symmetric interval the odd terms integrate to zero, while the quadratic term adds

$$4A\int_{-\Delta T/2}^{\Delta T/2}3Ty^2dy=4A\,(3T)\frac{(\Delta T)^3}{12}=AT(\Delta T)^3 .$$

This is the missing flux. The conductance gained on the hot half of the interval exceeds that lost on the cold half.

If the flux is prescribed instead, with $T$ held fixed, the linear law predicts a difference $q/(4AT^3)=\Delta T+(\Delta T)^3/(4T^2)$ for $\Delta T>0$. It then overestimates the temperature difference.

## Part (d): limits and other reference temperatures

**Question.** What range can the correction factor take? What happens if the linearisation is made at the cold or the hot side? Take $T_1>T_2$.

**Answer.** Since $T_2=T-\Delta T/2$ cannot be negative, $\Delta T\le2T$. The factor lies between 1, approached for small differences, and 2, reached when nothing arrives from the cold side. For $\Delta T/T=0.2$, 0.5 and 1 it is 1.01, 1.0625 and 1.25. With $s=(\Delta T)^2/(4T^2)$, the missing flux is a fraction $s$ of the linear flux, but a fraction $s/(1+s)$ of the true flux.

At the cold side the linear flux is $4AT_2^3\Delta T$. Put $r=\Delta T/T_2$, so that $T_1=T_2(1+r)$. Then

$$\frac{q}{4AT_2^3\Delta T}=\frac{(1+r)^4-1}{4r}=\frac{4r+6r^2+4r^3+r^4}{4r}=1+\frac{3r}{2}+r^2+\frac{r^3}{4}.$$

At the hot side put $u=\Delta T/T_1$, so that $T_2=T_1(1-u)$. Then

$$\frac{q}{4AT_1^3\Delta T}=\frac{1-(1-u)^4}{4u}=1-\frac{3u}{2}+u^2-\frac{u^3}{4}.$$

Both errors begin at first order in the temperature difference. The arithmetic mean removes the first-order error because, at fixed $T$, exchanging the two temperatures reverses both $q$ and $\Delta T$. Their ratio must then be even in $\Delta T$.

## Part (e): an aluminium heater on cold silicon

**Question.** Phonons arrive at 8 K from the aluminium and at 4 K from the silicon. Rough longitudinal and transverse speeds are 6400 and 3100 m/s in aluminium, and 9000 and 5400 m/s in silicon. Find the true and linearised fluxes.

**Answer.** Each solid has one longitudinal and two transverse branches. For aluminium,

$$S_1=\frac{1}{6400^2}+\frac{2}{3100^2}=2.325\times10^{-7}\ {\rm s^2/m^2},$$

and in the same way $S_2=8.093\times10^{-8}\ {\rm s^2/m^2}$ for silicon. With $P=2.548\times10^9\ {\rm W\,K^{-4}\,s^{-2}}$, part (b) gives $A=153\ {\rm W\,m^{-2}\,K^{-4}}$.

The mean is $T=6$ K and the difference is $\Delta T=4$ K. Thus

$$q_{\rm lin}=4(153)(6^3)(4)=5.29\times10^5\ {\rm W/m^2},$$

$$q=153\,(8^4-4^4)=153\,(3840)=5.87\times10^5\ {\rm W/m^2}.$$

The true flux is about 59 W/cm². The factor is

$$1+\frac{4^2}{4(6^2)}=1+\frac{16}{144}=1.111 .$$

The linear law misses 10% of the true flux, or 11% of the linear flux. Integrating the flux and the conductance separately over the Bose occupations gives the ratio 1.111111, as listed in the numerical output.

Linearisation at the cold side has $r=1$, and the true flux is 3.75 times the linear one. At the hot side $u=1/2$, and the true flux is 0.469 times the linear one, which is now an overestimate.

## Part (f): which temperature is meant?

**Question.** Suppose that each side is described instead by the temperature $\theta_i$ whose equilibrium energy density equals the actual phonon energy density beside the interface. How do the flux law and the correction change?

**Answer.** Beside the interface, half of the phonon states move towards it with occupation $n_i$, and half move away with occupation $f$. In each solid the energy density is proportional to the integral of $\omega^3$ times the occupation, which for a Bose occupation is proportional to the fourth power of temperature. Because $f$ is a weighted mean of $n_1$ and $n_2$, its integral corresponds to

$$T_f^4=\frac{S_1T_1^4+S_2T_2^4}{S_1+S_2}.$$

The energy densities therefore give

$$\theta_1^4=\frac{T_1^4+T_f^4}{2},\qquad \theta_2^4=\frac{T_2^4+T_f^4}{2}.$$

Subtraction removes $T_f^4$:

$$\theta_1^4-\theta_2^4=\frac{T_1^4-T_2^4}{2},\qquad q=2A(\theta_1^4-\theta_2^4).$$

The law is again a difference of fourth powers, so part (c) applies with the mean and difference of $\theta_1$ and $\theta_2$. In the example $\theta_1=7.746$ K and $\theta_2=6.402$ K. Their mean is 7.074 K, their difference is 1.344 K, and

$$1+\frac{1.344^2}{4(7.074^2)}=1.009 .$$

The same physical flux now needs a correction of 0.9% instead of 11%, both relative to the respective linear flux. A coefficient must be used with the temperatures for which it was defined: inserting the arriving temperatures into the law with $2A$ would double the flux.

## Part (g): conditions in a real device

**Question.** Assess the model for a normal-metal aluminium heater 2 µm thick and 10 µm on a side, on a 25 mm² silicon chip. When does the fourth-power law itself fail?

**Answer.** The speeds are rough typical values, and the diffuse interface is a model. A real bond may have a different $A$, which changes the flux in proportion but leaves the correction factor alone if the transmission stays constant. The other assumptions can be sized as follows.

- **Dispersion.** Sine-shaped bands with rough zone-edge energies of 18 to 50 meV raise the flux by 0.8% and change the factor from 1.111 to 1.113.
- **Electron temperature.** Electrical heating enters through the electrons. With a rough electron–phonon constant of $3\times10^8\ {\rm W\,m^{-3}\,K^{-5}}$, the balance $q/d=\Sigma(T_e^5-T_1^5)$, where $d$ is the film thickness and $\Sigma$ that constant, gives $T_e=8.05$ K if all phonons in the film are assigned the temperature $T_1$. Using $T_e$ in place of $T_1$ would then overestimate the flux by 2.5% of its true value. This is a high estimate, because phonons leaving the interface are colder than $T_1$ and take up more heat from the electrons.
- **The film.** For a rough resistivity $\rho=3\times10^{-9}\ \Omega\,$m, the Wiedemann–Franz law gives an electronic thermal conductivity $\kappa=\pi^2k_B^2T_1/(3e^2\rho)=65\ {\rm W\,m^{-1}\,K^{-1}}$, where $e$ is the elementary charge. If all the heat crossed the full thickness, the temperature drop would be $qd/\kappa=0.018$ K, which is an upper estimate. The transverse phonon wavelength at the spectral peak is 6.6 nm, far below the thickness, which supports three-dimensional counting of states. Electrons absorb phonons in a time of about $C/(5\Sigma T_1^4)$, where $C$ is the phonon heat capacity per unit volume and $5\Sigma T_1^4$ is the derivative of $\Sigma T^5$ at $T_1$. Multiplied by the transverse speed, this gives a typical transverse phonon mean free path of about 0.75 µm, with longer paths at low frequency. That is not very small compared with 2 µm, so a single phonon temperature in the film is an approximation.
- **The chip.** The heater delivers 59 µW. Through a mount to a base at 4 K, with a chosen coefficient of $15.3\ {\rm W\,m^{-2}\,K^{-4}}$, this warms the whole chip by 0.6 mK.

A further assumption is that phonons reach the heater from distant, cold silicon without scattering nearby. If scattering close to the heater raised their temperature to 5 K, with $T_1$ held at 8 K, the flux would be $153(8^4-5^4)=5.3\times10^5\ {\rm W/m^2}$, about 10% lower. The mean would be 6.5 K and the difference 3 K, so the factor would fall to $1+9/169=1.05$.

The heat is carried mainly by phonons with energies of a few $k_BT_i$. The fourth-power law therefore becomes inaccurate once a few $k_BT_i$ approaches the zone-edge energies, which happens well below room temperature. When $k_BT_i$ is far above those energies, $n_i\approx k_BT_i/(\hbar\omega)-1/2$, so that $n_1-n_2\approx k_B(T_1-T_2)/(\hbar\omega)$. For elastic scattering with temperature-independent transmission, the flux is then proportional to $T_1-T_2$, and the correction derived in part (c) no longer applies.

## Computed results

```
Al sound speeds, long./transv. (rough): 6400, 3100 m/s
Si sound speeds, long./transv. (rough): 9000, 5400 m/s
S of Al: 2.3253e-07 s^2/m^2
S of Si: 8.0933e-08 s^2/m^2
pi^2 kB^4/(120 hbar^3): 2.5481e+09 W K^-4 s^-2
Coefficient A: 152.98 W m^-2 K^-4
Arriving phonons T1, T2: 8.0, 4.0 K
Mean T and difference D: 6.0, 4.0 K
Conductance at mean: 1.3218e+05 W m^-2 K^-1
Linear flux: 5.2871e+05 W/m^2
True flux: 5.8745e+05 W/m^2 = 58.75 W/cm^2
Flux missed by linear law: 5.8745e+04 W/m^2
True/linear flux, quadrature: 1.111111
1 + D^2/(4T^2): 1.111111
Shortfall relative to true flux: 10.00 %
D/T = 0.2: true/linear flux = 1.0100
D/T = 0.5: true/linear flux = 1.0625
D/T = 1.0: true/linear flux = 1.2500
D/T = 2.0: true/linear flux = 2.0000
True/linear, linearised at cold side: 3.7500
True/linear, linearised at hot side: 0.4688
Local energy-density temperatures: 7.746, 6.402 K
Local mean and difference: 7.074, 1.344 K
Coefficient for local temperatures: 305.96 W m^-2 K^-4
True/linear flux, local temperatures: 1.0090
Flux shift, mesh 200 to 400, linear bands: 1.5e-14
Flux shift, mesh 200 to 400, sine bands: 2.7e-14
Al zone edges, long./transv. (rough): 40, 24 meV
Si zone edges, long./transv. (rough): 50, 18 meV
Flux change from dispersion: 0.78 %
True/linear flux with dispersion: 1.1128
Heater thickness, side: 2, 10 um
Electron-phonon constant (rough): 3.0e+08 W m^-3 K^-5
Electron temperature in heater: 8.047 K
Flux error if electron temperature is used: 2.54 %
Film resistivity (rough): 3.0e-09 ohm m
Film thermal conductivity: 65.1 W m^-1 K^-1
Upper estimate of drop through film: 0.0180 K
Phonon mean free path in Al: 0.75 um
Phonon wavelength at spectral peak in Al: 6.6 nm
Heater power: 58.7 uW
Chip area: 25 mm^2
Mount coefficient (chosen A/10): 15.30 W m^-2 K^-4
Warming of whole chip: 0.600 mK
```
